# The Brillouin function and its Curie, saturation and Langevin limits: verification in Python

```python
"""
Brillouin function for free moments of angular momentum J (units of hbar).
Energy H = g mu_B B J_z, moment mu = -g mu_B J, y = g mu_B J B / (k T).
Result under test: <mu_z> = g mu_B J B_J(y), with
    B_J(y) = a coth(a y) - b coth(b y),  a = (2J+1)/(2J),  b = 1/(2J),
its Curie limit, its exponential saturation, and its large-J limit
L(y) = coth y - 1/y (Langevin function).
"""
from fractions import Fraction
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

MU_B = const.physical_constants["Bohr magneton"][0]
K_B = const.k
MU_0 = const.mu_0


def coth(z):
    return 1.0 / np.tanh(z)


def brillouin(J, y):
    a, b = (2 * J + 1) / (2 * J), 1 / (2 * J)
    return a * coth(a * y) - b * coth(b * y)


def langevin(y):
    return coth(y) - 1 / y


def slope_function(z):
    """Derivative of z coth z."""
    return coth(z) - z / np.sinh(z) ** 2


def populations(J, y):
    """Quantum numbers m and Boltzmann populations, energy/kT = m y/J."""
    m = np.arange(int(round(2 * J)) + 1) - J
    w = np.exp(-(m + J) * y / J)
    return m, w / w.sum()


def mean_from_sum(J, y):
    m, p = populations(J, y)
    return -np.dot(m, p) / J


def angular_matrices(J):
    m = J - np.arange(int(round(2 * J)) + 1)
    raising = np.diag(np.sqrt(J * (J + 1) - m[1:] * (m[1:] + 1)), 1)
    jx = (raising + raising.T) / 2
    jy = (raising - raising.T) / 2j
    return jx.astype(complex), jy, np.diag(m).astype(complex)


def thermal_average(hamiltonian, operator):
    """Canonical average with the Hamiltonian in units of kT."""
    energy, vec = np.linalg.eigh(hamiltonian)
    p = np.exp(-(energy - energy[0]))
    p /= p.sum()
    diagonal = np.einsum("ik,ij,jk->k", vec.conj(), operator, vec).real
    return np.dot(p, diagonal)


# Matrix trace with the field in an oblique direction
along = np.array([2.0, 1.0, 2.0]) / 3
across = np.array([1.0, -2.0, 0.0]) / np.sqrt(5)
for J in (0.5, 1.0, 1.5, 2.0, 3.5):
    mats = angular_matrices(J)
    j_along = sum(c * M for c, M in zip(along, mats))
    j_across = sum(c * M for c, M in zip(across, mats))
    for y in (0.1, 1.0, 4.0):
        H = (y / J) * j_along
        assert abs(-thermal_average(H, j_along) / J - brillouin(J, y)) < 1e-11
        assert abs(thermal_average(H, j_across)) < 1e-11

# Partition function, its logarithmic derivative, and the variance relation
for J in (0.5, 1.0, 2.5, 3.5):
    m_values = np.arange(int(round(2 * J)) + 1) - J
    for y in (0.3, 1.7, 5.0):
        def z_sum(t):
            return np.exp(-m_values * t / J).sum()
        closed = np.sinh((2 * J + 1) * y / (2 * J)) / np.sinh(y / (2 * J))
        assert abs(z_sum(y) / closed - 1) < 1e-12
        h = 1e-4
        dlnz = (np.log(z_sum(y + h)) - np.log(z_sum(y - h))) / (2 * h)
        assert abs(dlnz - brillouin(J, y)) < 1e-7
        m, p = populations(J, y)
        variance = np.dot(p, m**2) - np.dot(p, m) ** 2
        slope = (brillouin(J, y + h) - brillouin(J, y - h)) / (2 * h)
        assert abs(slope - variance / J**2) < 1e-7
for y in (0.2, 1.0, 3.0):
    assert abs(mean_from_sum(0.5, y) - np.tanh(y)) < 1e-13

# Weak-field coefficients from exact moments of the equally weighted levels
for twice_J in range(1, 12):
    J = Fraction(twice_J, 2)
    levels = [-J + k for k in range(twice_J + 1)]
    m2 = sum(m**2 for m in levels) / len(levels)
    m4 = sum(m**4 for m in levels) / len(levels)
    assert m2 / J**2 == (J + 1) / (3 * J)
    cubic = (m4 - 3 * m2**2) / (6 * J**4)
    assert cubic == -(J + 1) * (2 * J**2 + 2 * J + 1) / (90 * J**3)

# Saturation: the deficit is summed directly, without subtracting from 1
def deficit_from_sum(J, y):
    m, p = populations(J, y)
    return np.dot(m + J, p) / J


for J in (0.5, 1.0, 2.0, 3.5):
    ratio = deficit_from_sum(J, 12 * J) / (np.exp(-12) / J)
    assert abs(ratio - 1) < 2 * np.exp(-12)

# Classical orientation average, and the rate of approach to it
for y in (1.0, 2.0, 6.0):
    top = quad(lambda c: c * np.exp(y * (c - 1)), -1, 1, epsabs=1e-13)[0]
    bottom = quad(lambda c: np.exp(y * (c - 1)), -1, 1, epsabs=1e-13)[0]
    classical = top / bottom
    assert abs(classical - langevin(y)) < 1e-11
    errors = [2 * J * (mean_from_sum(J, y) - classical) - slope_function(y)
              for J in (200, 400)]
    assert abs(errors[1]) < 0.01
    assert 1.9 < errors[0] / errors[1] < 2.1

# Bounds on the quantum-classical difference and its integral form
for J in (0.5, 1.0, 3.5, 20.0, 50.0):
    for y in np.geomspace(0.01, 200, 80):
        difference = mean_from_sum(J, y) - langevin(y)
        assert -1e-12 < difference < 1 / (2 * J) + 1e-12
    for y in (0.5, 2.0, 8.0):
        integral = quad(lambda s: slope_function((1 + s) * y)
                        - (slope_function(s * y) if s * y > 1e-4
                           else 2 * s * y / 3), 0, 1 / (2 * J))[0]
        assert abs(integral - mean_from_sum(J, y) + langevin(y)) < 1e-8

# One-level picture against the full L=1, S=1/2 problem (J=3/2 lowest)
L_q, S_q, J_q = 1.0, 0.5, 1.5
L_ops = [np.kron(M, np.eye(2)) for M in angular_matrices(L_q)]
S_ops = [np.kron(np.eye(3), M) for M in angular_matrices(S_q)]
spin_orbit = sum(l @ s for l, s in zip(L_ops, S_ops))
moment_op = L_ops[2] + 2 * S_ops[2]
lande = 1 + (J_q * (J_q + 1) + S_q * (S_q + 1) - L_q * (L_q + 1)) \
    / (2 * J_q * (J_q + 1))
field = 0.5  # mu_B B / kT
one_level = lande * J_q * brillouin(J_q, lande * J_q * field)
full_results = []
for gap in (150.0, 300.0):  # gap / kT; the interval rule gives gap = 1.5 |A|
    H = -(gap / 1.5) * spin_orbit + field * moment_op
    levels = np.linalg.eigvalsh(-(gap / 1.5) * spin_orbit)
    assert abs(levels[4] - levels[3] - gap) < 1e-9
    full_results.append((gap, -thermal_average(H, moment_op)))
shifts = [value - one_level for _, value in full_results]
assert abs(shifts[1]) < 1e-3 and 1.9 < shifts[0] / shifts[1] < 2.1

# Worked example with round model parameters
J, g, density = 3.5, 2.0, 1e26


def y_of(B, T):
    return g * MU_B * J * B / (K_B * T)


sat = g * J
chi = MU_0 * density * g**2 * MU_B**2 * J * (J + 1) / (3 * K_B * 300)
small_B = 0.01
chi_sum = MU_0 * density * sat * MU_B \
    * mean_from_sum(J, y_of(small_B, 300)) / small_B
assert abs(chi_sum / chi - 1) < 1e-7

print(f"J = {J}, g = {g}, n = {density:.1e} m^-3")
print(f"mu_B/k = {MU_B / K_B:.6f} K/T")
print(f"saturation moment g J = {sat:.4f} mu_B")
print(f"effective moment g sqrt(J(J+1)) = {g * np.sqrt(J * (J + 1)):.4f} mu_B")
print(f"Curie slope (J+1)/(3J) = {(J + 1) / (3 * J):.6f}")
print(f"mu_0 M_sat = {MU_0 * density * sat * MU_B:.4e} T")
print(f"susceptibility at 300 K (SI, dimensionless) = {chi:.4e}")
for B, T in ((1.0, 300.0), (1.0, 2.0), (10.0, 2.0)):
    y = y_of(B, T)
    value = mean_from_sum(J, y)
    assert abs(value - brillouin(J, y)) < 1e-11
    print(f"B = {B} T, T = {T} K: y = {y:.6f}, spacing/kT = {y / J:.6f}")
    print(f"  B_J = {value:.7f}, moment = {sat * value:.6f} mu_B")
    if y < 5:
        linear = (J + 1) * y / (3 * J)
        print(f"  linear law: B_J = {linear:.7f}, "
              f"moment = {sat * linear:.6f} mu_B")
        print(f"  linear law / true value - 1 = {linear / value - 1:.4e}")
    else:
        print(f"  deficit 1 - B_J = {deficit_from_sum(J, y):.5e}, "
              f"estimate = {np.exp(-y / J) / J:.5e}")
print("populations at 1 T, 2 K:")
for m, p in zip(*populations(J, y_of(1.0, 2.0))):
    print(f"  m = {m:+.1f}: {p:.5f}")
print("approach to the classical limit at y = 2:")
for J_test in (0.5, 2.0, 3.5, 20.0, 200.0):
    value = mean_from_sum(J_test, 2.0)
    print(f"  J = {J_test}: B_J = {value:.6f}, "
          f"2J(B_J - L) = {2 * J_test * (value - langevin(2.0)):.5f}")
print(f"  L(2) = {langevin(2.0):.6f}, f(2) = {slope_function(2.0):.5f}")
print(f"deficit at y = 10: J = 3.5: {deficit_from_sum(3.5, 10.0):.5f}, "
      f"classical: {1 - langevin(10.0):.5f}")
print(f"L=1, S=1/2, J=3/2: g = {lande:.6f}, mu_B B/kT = {field}")
print(f"  one-level moment = {one_level:.6f} mu_B")
for (gap, value), shift in zip(full_results, shifts):
    print(f"  gap/kT = {gap:.0f}: full moment = {value:.6f} mu_B, "
          f"excess = {shift:.3e} mu_B")
print("all tests passed")
```

It prints:

```
J = 3.5, g = 2.0, n = 1.0e+26 m^-3
mu_B/k = 0.671714 K/T
saturation moment g J = 7.0000 mu_B
effective moment g sqrt(J(J+1)) = 7.9373 mu_B
Curie slope (J+1)/(3J) = 0.428571
mu_0 M_sat = 8.1578e-03 T
susceptibility at 300 K (SI, dimensionless) = 5.4797e-05
B = 1.0 T, T = 300.0 K: y = 0.015673, spacing/kT = 0.004478
  B_J = 0.0067170, moment = 0.047019 mu_B
  linear law: B_J = 0.0067171, moment = 0.047020 mu_B
  linear law / true value - 1 = 2.1724e-05
B = 1.0 T, T = 2.0 K: y = 2.350998, spacing/kT = 0.671714
  B_J = 0.7122797, moment = 4.985958 mu_B
  linear law: B_J = 1.0075707, moment = 7.052995 mu_B
  linear law / true value - 1 = 4.1457e-01
B = 10.0 T, T = 2.0 K: y = 23.509984, spacing/kT = 6.717138
  B_J = 0.9996539, moment = 6.997577 mu_B
  deficit 1 - B_J = 3.46132e-04, estimate = 3.45713e-04
populations at 1 T, 2 K:
  m = -3.5: 0.49145
  m = -2.5: 0.25105
  m = -1.5: 0.12824
  m = -0.5: 0.06551
  m = +0.5: 0.03346
  m = +1.5: 0.01709
  m = +2.5: 0.00873
  m = +3.5: 0.00446
approach to the classical limit at y = 2:
  J = 0.5: B_J = 0.964028, 2J(B_J - L) = 0.42671
  J = 2.0: B_J = 0.725971, 2J(B_J - L) = 0.75462
  J = 3.5: B_J = 0.653214, 2J(B_J - L) = 0.81129
  J = 20.0: B_J = 0.559130, 2J(B_J - L) = 0.87261
  J = 200.0: B_J = 0.539525, 2J(B_J - L) = 0.88401
  L(2) = 0.537315, f(2) = 0.88527
deficit at y = 10: J = 3.5: 0.01741, classical: 0.10000
L=1, S=1/2, J=3/2: g = 1.333333, mu_B B/kT = 0.5
  one-level moment = 0.991386 mu_B
  gap/kT = 150: full moment = 0.991871 mu_B, excess = 4.848e-04 mu_B
  gap/kT = 300: full moment = 0.991628 mu_B, excess = 2.424e-04 mu_B
all tests passed
```
